# Why 4p–4d and 4d–4f Mixing Narrows Tin Emission Arrays: a numerical check

```python
"""Mixing of 4p-4d and 4d-4f excitations in tin ions.

Result under test: for 4p6 4d^N, configuration mixing shifts the mean
dipole transition energy by
 2 rpd rdf N(10-N)/90 [28 R1/15 - 8 R3/35] / S,
 S = [4(10-N) rpd^2/3 + 2 N rdf^2]/10.
Here rpd, rdf are radial dipole integrals, Rk = Rk(4d4d;4p4f), and S is
the z line strength per lower state. Coulomb shifts (direct and exchange) inside each array,
and the concentration of strength into a short interval, are tested too.
Energies are in hartree and lengths in bohr unless a label says otherwise.
"""
from collections import defaultdict
from functools import lru_cache
from itertools import combinations
from math import factorial, pi, sqrt
import numpy as np
from scipy import constants
from scipy.linalg import eigh, inv
from scipy.sparse import coo_matrix
from scipy.special import lpmv

Z = 50
EV = constants.physical_constants["Hartree energy in eV"][0]
HARTREE_J = constants.physical_constants["Hartree energy"][0]
ALPHA = constants.fine_structure

# Radial functions: sinc basis in x = ln r.
STEP = 0.07
x = np.arange(np.log(1e-7), np.log(25.0), STEP)
r = np.exp(x)
size = len(r)
difference = np.arange(size)[:, None] - np.arange(size)[None, :]
safe = np.where(difference == 0, 1, difference)
kinetic = np.where(difference == 0, pi**2 / 6,
                   (1.0 - 2.0 * (np.abs(difference) % 2)) / safe**2)
kinetic = kinetic / STEP**2
FLOOR = -1300.0


def radial_states(l, potential, count):
    """Lowest bound radial states, found from the inverse operator."""
    matrix = kinetic + np.diag((l + 0.5)**2 / 2
                               + r**2 * (potential - FLOOR))
    inverse = r[:, None] * inv(matrix) * r[None, :]
    inverse = (inverse + inverse.T) / 2
    values, vectors = eigh(inverse, subset_by_index=[size-count, size-1])
    result = []
    for value, vector in zip(values[::-1], vectors.T[::-1]):
        orbital = vector / np.sqrt(STEP * r)
        orbital *= np.sign(np.sum(orbital * r**3))
        result.append((FLOOR + 1 / value, orbital))
    return result


@lru_cache(None)
def coulomb_kernel(k):
    # The diagonal correction removes the leading error from the cusp.
    a = k + 0.5
    return (STEP * np.exp(-a * STEP * np.abs(difference))
            - a * STEP**2 / 6 * np.eye(size))


def slater(density1, density2, k):
    return STEP * (np.sqrt(r) * density2) @ (
        coulomb_kernel(k) @ (np.sqrt(r) * density1))


# Hydrogen-like 2p test of the eigenvalue and Coulomb quadrature.
test_energy, test_p = radial_states(1, -12 / r, 1)[0]
assert abs(test_energy + 12**2 / 8) < 1e-5
assert abs(slater(test_p**2, test_p**2, 0) / (12*93/512) - 1) < 2e-4
assert abs(slater(test_p**2, test_p**2, 2) / (12*45/512) - 1) < 2e-4

# Angular integrals by Gauss-Legendre quadrature.
nodes, weights = np.polynomial.legendre.leggauss(16)


@lru_cache(None)
def theta(l, m):
    n = abs(m)
    value = sqrt((2*l+1)/2 * factorial(l-n)/factorial(l+n))
    value = value * lpmv(n, l, nodes)
    return value * (-1)**n if m < 0 else value


@lru_cache(None)
def angular(k, l1, m1, l2, m2):
    if abs(m1-m2) > k or (l1+l2+k) % 2 or not abs(l1-l2) <= k <= l1+l2:
        return 0.0
    return sqrt(2/(2*k+1)) * np.sum(
        weights * theta(l1, m1) * theta(k, m1-m2) * theta(l2, m2))


def integral_key(a, b, c, d, k):
    first, second = tuple(sorted((a, c))), tuple(sorted((b, d)))
    return ("R",) + tuple(sorted((first, second))) + (k,)


G_PD = integral_key(1, 2, 2, 1, 1)
G_DF = integral_key(2, 3, 3, 2, 1)
R1 = integral_key(2, 2, 1, 3, 1)
R3 = integral_key(2, 2, 1, 3, 3)

# Operators in the spin-orbital basis (l, m, twice spin projection).
spin_orbitals = [(l, m, s) for l in (1, 2, 3)
                 for m in range(-l, l+1) for s in (1, -1)]
terms = []
one_body = defaultdict(list)
two_body = defaultdict(list)


def add_term(coefficients):
    terms.append(dict(coefficients))
    return len(terms) - 1


for b, (l, m, s) in enumerate(spin_orbitals):
    one_body[b].append((b, add_term({("h", l): 1, ("so", l): m*s/2})))
    for a, (l2, m2, s2) in enumerate(spin_orbitals):
        if l == l2 and s2 == -s and m2 == m+s:
            one_body[b].append((a, add_term(
                {("so", l): sqrt(l*(l+1)-m*m2)/2})))

pair_groups = defaultdict(list)
for pair in combinations(range(30), 2):
    u, v = (spin_orbitals[i] for i in pair)
    pair_groups[u[1]+v[1], u[2]+v[2]].append(pair)
for group in pair_groups.values():
    for c, d in group:
        C, D = spin_orbitals[c], spin_orbitals[d]
        old = tuple(sorted((C[0], D[0])))
        for a, b in group:
            A, B = spin_orbitals[a], spin_orbitals[b]
            new = tuple(sorted((A[0], B[0])))
            if old != new and {old, new} != {(2, 2), (1, 3)}:
                continue
            coefficients = defaultdict(float)
            for U, V, sign in ((C, D, 1), (D, C, -1)):
                if A[2] != U[2] or B[2] != V[2]:
                    continue
                for k in range(7):
                    value = (angular(k, *A[:2], *U[:2])
                             * angular(k, *V[:2], *B[:2]))
                    if abs(value) > 1e-13:
                        key = integral_key(A[0], B[0], U[0], V[0], k)
                        coefficients[key] += sign*value
            if any(abs(v) > 1e-13 for v in coefficients.values()):
                two_body[c, d].append((a, b, add_term(coefficients)))

parameter_names = sorted({key for term in terms for key in term}, key=str)
parameter_index = {key: i for i, key in enumerate(parameter_names)}
term_matrix = np.zeros((len(terms), len(parameter_names)))
for i, term in enumerate(terms):
    for key, value in term.items():
        term_matrix[i, parameter_index[key]] = value


def ion_parameters(n_d):
    """Self-consistent orbitals and all integrals for one ion."""
    tail = 15 - n_d
    occupation = {0: [2]*4, 1: [6]*3, 2: [10, n_d]}
    potential = -(tail + (Z-tail)/(1+2.5*r)**2) / r
    for iteration in range(100):
        states = {l: radial_states(l, potential, len(occ))
                  for l, occ in occupation.items()}
        density = sum(q * state[1]**2 for l, occ in occupation.items()
                      for q, state in zip(occ, states[l]))
        hartree = coulomb_kernel(0) @ (np.sqrt(r)*density) / np.sqrt(r)
        exchange = -(3*np.maximum(density, 0)/(4*pi**2*r**2))**(1/3)
        updated = np.minimum(-Z/r+hartree+exchange, -tail/r)
        change = np.max(np.abs(r*(updated-potential)))
        potential = (potential+updated)/2
        if change < 1e-7:
            break
    assert change < 1e-7
    states = {l: radial_states(l, potential, len(occ))
              for l, occ in occupation.items()}
    active = {1: states[1][2], 2: states[2][1],
              3: radial_states(3, potential, 1)[0]}
    orbital = {l: state[1] for l, state in active.items()}
    core = [(0, s[1]) for s in states[0]]
    core += [(1, s[1]) for s in states[1][:2]] + [(2, states[2][0][1])]
    values = {}
    slope = Z/r**2 + np.gradient(potential+Z/r, x)/r
    for l, (energy, p) in active.items():
        bare = energy - STEP*np.sum(r*p**2*(potential+Z/r))
        for lc, pc in core:
            bare += (4*lc+2)*slater(p**2, pc**2, 0)
            for k in range(abs(l-lc), l+lc+1, 2):
                three_j_squared = (angular(k, l, 0, lc, 0)
                                   / sqrt((2*l+1)*(2*lc+1)))
                bare -= (2*lc+1)*three_j_squared*slater(p*pc, p*pc, k)
        values["h", l] = bare
        values["so", l] = ALPHA**2/2 * STEP*np.sum(p**2*slope)
    for key in parameter_names:
        if key[0] == "R":
            first, second, k = key[1:]
            values[key] = slater(orbital[first[0]]*orbital[first[1]],
                                 orbital[second[0]]*orbital[second[1]], k)
    dipoles = tuple(STEP*np.sum(r**2*orbital[a]*orbital[b])
                    for a, b in ((1, 2), (2, 3)))
    return values, dipoles


def below(determinant, position):
    return (determinant & ((1 << position)-1)).bit_count()


def twice_m(determinant):
    return sum(2*m+s for i, (l, m, s) in enumerate(spin_orbitals)
               if determinant >> i & 1)


def operator_entries(determinants):
    index = {d: i for i, d in enumerate(determinants)}
    entries = []
    for column, det in enumerate(determinants):
        occupied = [i for i in range(30) if det >> i & 1]
        for b in occupied:
            rest = det ^ (1 << b)
            for a, term in one_body[b]:
                if rest >> a & 1:
                    continue
                row = index.get(rest | (1 << a))
                if row is not None:
                    sign = (-1)**(below(det, b)+below(rest, a))
                    entries.append((row, column, sign, term))
        for c, d in combinations(occupied, 2):
            partial = det ^ (1 << c)
            rest = partial ^ (1 << d)
            start = below(det, c)+below(partial, d)
            for a, b, term in two_body[c, d]:
                bits = (1 << a) | (1 << b)
                if rest & bits:
                    continue
                row = index.get(rest | bits)
                if row is not None:
                    sign = (-1)**(start+below(rest, a)+below(rest, b))
                    entries.append((row, column, sign, term))
    return np.array(entries, dtype=int), len(determinants)


def build_system(n_d):
    p_full = (1 << 6)-1
    d_sets = {n: [sum(1 << i for i in c)
                  for c in combinations(range(6, 16), n)]
              for n in (n_d-1, n_d, n_d+1)}
    lower = [p_full | d for d in d_sets[n_d]]
    upper = [p_full ^ (1 << p) | d for p in range(6)
             for d in d_sets[n_d+1]]
    upper += [p_full | d | (1 << f) for d in d_sets[n_d-1]
              for f in range(16, 30)]
    lower = [d for d in lower if twice_m(d) >= 0]
    upper = [d for d in upper if twice_m(d) >= 0]
    index = {d: i for i, d in enumerate(upper)}
    dipole = np.zeros((2, len(upper), len(lower)))
    for column, det in enumerate(lower):
        for b in range(16):
            if not det >> b & 1:
                continue
            l, m, s = spin_orbitals[b]
            rest = det ^ (1 << b)
            for a, (l2, m2, s2) in enumerate(spin_orbitals):
                if l2 == l+1 and m2 == m and s2 == s and not rest >> a & 1:
                    row = index[rest | (1 << a)]
                    sign = (-1)**(below(det, b)+below(rest, a))
                    dipole[l-1, row, column] += (
                        sign*angular(1, l2, m2, l, m))
    return {"low": operator_entries(lower), "up": operator_entries(upper),
            "ml": np.array([twice_m(d) for d in lower]),
            "mu": np.array([twice_m(d) for d in upper]),
            "f": np.array([d >> 16 != 0 for d in upper]), "d": dipole}


def hamiltonian(data, values):
    entries, dimension = data
    vector = np.array([values[key] for key in parameter_names])
    amplitudes = (term_matrix @ vector)[entries[:, 3]] * entries[:, 2]
    return coo_matrix((amplitudes, (entries[:, 0], entries[:, 1])),
                      shape=(dimension, dimension)).toarray()


def average_gaps(system, values):
    low = np.diag(hamiltonian(system["low"], values))
    up = np.diag(hamiltonian(system["up"], values))
    wl = np.where(system["ml"] == 0, 1, 2)
    wu = np.where(system["mu"] == 0, 1, 2)
    base = np.average(low, weights=wl)
    return tuple(np.average(up[mask], weights=wu[mask])-base
                 for mask in (~system["f"], system["f"]))


def shortest(energies, strength, fraction):
    order = np.argsort(energies)
    e, w = energies[order], strength[order]
    cumulative = np.cumsum(w)
    end = np.searchsorted(cumulative,
                          cumulative-w+fraction*cumulative[-1])
    valid = end < len(e)
    return np.min(e[end[valid]]-e[valid])


def spectrum(system, values, dipoles):
    low = hamiltonian(system["low"], values)
    up = hamiltonian(system["up"], values)
    assert np.max(np.abs(up-up.T)) < 1e-10
    dipole = dipoles[0]*system["d"][0]+dipoles[1]*system["d"][1]
    lines, strengths, levels, degeneracy, level_strength = [], [], [], [], []
    for m in np.unique(system["ml"]):
        il, iu = (np.flatnonzero(system[key] == m) for key in ("ml", "mu"))
        el, vl = eigh(low[np.ix_(il, il)])
        eu, vu = eigh(up[np.ix_(iu, iu)])
        weight = 1 if m == 0 else 2
        s = weight*(vu.T @ dipole[np.ix_(iu, il)] @ vl)**2
        lines.append((eu[:, None]-el[None, :]).ravel())
        strengths.append(s.ravel())
        levels.append(eu)
        degeneracy.append(np.full(len(eu), weight))
        level_strength.append(s.sum(axis=1))
    e, s = np.concatenate(lines), np.concatenate(strengths)
    eu, gu = np.concatenate(levels), np.concatenate(degeneracy)
    su = np.concatenate(level_strength)
    mean = np.average(e, weights=s)
    rate = s*np.maximum(e, 0)**3
    count = np.sum(np.where(system["ml"] == 0, 1, 2))
    center = np.average(eu, weights=su)
    return {"mean": mean, "sd": sqrt(np.average((e-mean)**2, weights=s)),
            "w50": shortest(e, s, 0.5), "w80": shortest(e, s, 0.8),
            "rate80": shortest(e, rate, 0.8),
            "rate_mean": np.average(e, weights=rate),
            "strength": s.sum()/count,
            "below": gu[eu < center].sum()/gu.sum()}


def changed(values, replacements):
    result = dict(values)
    result.update(replacements)
    return result


results = {}
for n_d in (2, 3, 4):
    values, dipoles = ion_parameters(n_d)
    system = build_system(n_d)
    separate = changed(values, {R1: 0.0, R3: 0.0})
    unmixed = spectrum(system, separate, dipoles)
    mixed = spectrum(system, values, dipoles)
    gaps = average_gaps(system, separate)
    pd = spectrum(system, separate, (dipoles[0], 0.0))
    df = spectrum(system, separate, (0.0, dipoles[1]))
    F = lambda a, b, k: values[integral_key(a, b, a, b, k)]
    G = lambda a, b, k: values[integral_key(a, b, b, a, k)]
    shift_pd = (9-n_d)/9*(19*G(1, 2, 1)/15-3*G(1, 2, 3)/70
                          - F(1, 2, 2)/5)
    shift_df = (n_d-1)/9*(137*G(2, 3, 1)/70-2*G(2, 3, 3)/105
                          - 5*G(2, 3, 5)/231-8*F(2, 3, 2)/35
                          - 2*F(2, 3, 4)/21)
    total = (4*(10-n_d)*dipoles[0]**2/3+2*n_d*dipoles[1]**2)/10
    shift_mix = (2*dipoles[0]*dipoles[1]*n_d*(10-n_d)/90
                 * (28*values[R1]/15-8*values[R3]/35)/total)
    assert abs(pd["mean"]-gaps[0]-shift_pd) < 1e-7
    assert abs(df["mean"]-gaps[1]-shift_df) < 1e-7
    assert abs(mixed["mean"]-unmixed["mean"]-shift_mix) < 1e-7
    assert abs(mixed["strength"]-total) < 1e-8
    assert values[R1]*dipoles[0]*dipoles[1] > 0 and shift_mix > 0
    assert values[R1]**2 <= values[G_PD]*values[G_DF]*(1+1e-8)
    results[n_d] = (unmixed, mixed)
    if n_d == 3:
        detail = (values, dipoles, system, separate, gaps, pd, df,
                  shift_pd, shift_df, shift_mix, total)

(values, dipoles, system, separate, gaps, pd, df,
 shift_pd, shift_df, shift_mix, total) = detail
unmixed, mixed = results[3]
only_r3 = spectrum(system, changed(values, {R1: 0.0}), dipoles)
reverse = spectrum(system, changed(values, {R1: -values[R1],
                                          R3: -values[R3]}), dipoles)
assert abs(reverse["mean"]-unmixed["mean"]+shift_mix) < 1e-7
assert mixed["w80"] < unmixed["w80"]
assert mixed["w80"] < only_r3["w80"]

# Remove dipole exchange but preserve each pair-average energy.
F0_PD, F0_DF = integral_key(1, 2, 1, 2, 0), integral_key(2, 3, 2, 3, 0)
no_exchange = changed(values, {
    G_PD: 0.0, G_DF: 0.0, F0_PD: values[F0_PD]-values[G_PD]/15,
    F0_DF: values[F0_DF]-3*values[G_DF]/70})
assert np.allclose(average_gaps(system, no_exchange), gaps, atol=1e-8)
plain_mixed = spectrum(system, no_exchange, dipoles)
plain_unmixed = spectrum(system, changed(no_exchange,
                                        {R1: 0.0, R3: 0.0}), dipoles)

# Two equal uniform bands, half-width 1, common dipole coupling 1.5.
band_count, coupling = 300, 1.5
band = (2*np.arange(band_count)+1)/band_count-1
levels = np.tile(band, 2)
direction = np.full(2*band_count, 1/sqrt(2*band_count))
projector = np.outer(direction, direction)
mask = np.kron(np.eye(2), np.ones((band_count, band_count)))
model = []
for matrix, strength, top_count in (
        (coupling*projector*mask, coupling/2, 2),
        (coupling*projector, coupling, 1)):
    energy, vectors = eigh(np.diag(levels)+matrix)
    share = (direction @ vectors)**2
    top_share = share[-top_count:].sum()
    mean = share @ energy
    variance = share @ (energy-mean)**2
    assert abs(energy[-1]-1/np.tanh(1/strength)) < 1e-3
    assert abs(top_share-(1/strength/np.sinh(1/strength))**2) < 2e-3
    assert abs(variance-1/3) < 1e-4
    model.append((energy[-1], top_share, variance))
assert model[1][1] > model[0][1]


def show(label, value, unit="hartree"):
    print(f"{label}: {value:.4f} {unit}")


print("Detailed ion: Sn11+, N = 3")
for label, key in (("G1(4p,4d)", G_PD), ("G1(4d,4f)", G_DF),
                   ("R1(4d4d;4p4f)", R1), ("R3(4d4d;4p4f)", R3),
                   ("spin-orbit 4p", ("so", 1)),
                   ("spin-orbit 4d", ("so", 2)),
                   ("spin-orbit 4f", ("so", 3))):
    show(label, values[key])
show("R1/sqrt(G1pd G1df)", values[R1]/sqrt(values[G_PD]*values[G_DF]), "")
show("radial dipole 4p-4d", dipoles[0], "bohr")
show("radial dipole 4d-4f", dipoles[1], "bohr")
show("z strength per lower state", total, "bohr^2")
show("average gap, 4p-4d", gaps[0])
show("average gap, 4d-4f", gaps[1])
show("direct+exchange shift, 4p-4d", shift_pd)
show("direct+exchange shift, 4d-4f", shift_df)
show("strength mean, 4p-4d alone", pd["mean"])
show("strength mean, 4d-4f alone", df["mean"])
show("mean shift by mixing", shift_mix)
for name, item in (("unmixed", unmixed), ("mixed", mixed)):
    print(f"{name}: mean {item['mean']:.4f}, SD {item['sd']:.4f} hartree")
    print(f"{name}: 50% width {item['w50']:.4f}, "
          f"80% width {item['w80']:.4f} hartree")
    show(f"{name} 80% width converted", item["w80"]*EV, "eV")
    show(f"{name} photon-rate 80% width", item["rate80"])
    show(f"{name} upper states below centroid", 100*item["below"], "%")
wavelength = (constants.h*constants.c/(mixed["rate_mean"]*HARTREE_J)*1e9)
show("mixed photon-rate mean energy", mixed["rate_mean"])
show("wavelength at that energy", wavelength, "nm")
for name, item in (("R3 mixing only", only_r3),
                   ("reversed mixing", reverse),
                   ("no G1, unmixed", plain_unmixed),
                   ("no G1, mixed", plain_mixed)):
    print(f"{name}: mean {item['mean']:.4f}, "
          f"80% width {item['w80']:.4f} hartree")
for offset in (-0.4, 0.4):
    widths = []
    for source in (separate, values):
        moved = changed(source, {("h", 3): source["h", 3]+offset})
        widths.append(spectrum(system, moved, dipoles)["w80"])
    print(f"4f offset {offset:+.1f}: 80% width unmixed {widths[0]:.4f}, "
          f"mixed {widths[1]:.4f} hartree")
for n_d in (2, 4):
    for name, item in zip(("unmixed", "mixed"), results[n_d]):
        print(f"Sn{14-n_d}+ {name}: mean {item['mean']:.4f}, "
              f"SD {item['sd']:.4f}, 80% width {item['w80']:.4f} hartree")
print(f"band model: half-width 1, coupling {coupling:.1f} (same unit)")
for name, item in zip(("unmixed", "mixed"), model):
    print(f"band {name}: top {item[0]:.4f}, share {item[1]:.4f}, "
          f"variance {item[2]:.4f}")
print("every check passed")
```

Printed output:

```
Detailed ion: Sn11+, N = 3
G1(4p,4d): 0.6797 hartree
G1(4d,4f): 0.5493 hartree
R1(4d4d;4p4f): 0.5985 hartree
R3(4d4d;4p4f): 0.3752 hartree
spin-orbit 4p: 0.2035 hartree
spin-orbit 4d: 0.0232 hartree
spin-orbit 4f: 0.0019 hartree
R1/sqrt(G1pd G1df): 0.9795 
radial dipole 4p-4d: 0.8527 bohr
radial dipole 4d-4f: 0.9209 bohr
z strength per lower state: 1.1875 bohr^2
average gap, 4p-4d: 2.5926 hartree
average gap, 4d-4f: 2.9109 hartree
direct+exchange shift, 4p-4d: 0.4904 hartree
direct+exchange shift, 4d-4f: 0.2065 hartree
strength mean, 4p-4d alone: 3.0830 hartree
strength mean, 4d-4f alone: 3.1174 hartree
mean shift by mixing: 0.3183 hartree
unmixed: mean 3.0977, SD 0.2211 hartree
unmixed: 50% width 0.2413, 80% width 0.4931 hartree
unmixed 80% width converted: 13.4190 eV
unmixed photon-rate 80% width: 0.4551 hartree
unmixed upper states below centroid: 85.9611 %
mixed: mean 3.4160, SD 0.1272 hartree
mixed: 50% width 0.0283, 80% width 0.0840 hartree
mixed 80% width converted: 2.2855 eV
mixed photon-rate 80% width: 0.0840 hartree
mixed upper states below centroid: 90.0648 %
mixed photon-rate mean energy: 3.4271 hartree
wavelength at that energy: 13.2949 nm
R3 mixing only: mean 3.0713, 80% width 0.5302 hartree
reversed mixing: mean 2.7795, 80% width 1.0432 hartree
no G1, unmixed: mean 2.6674, 80% width 0.5167 hartree
no G1, mixed: mean 2.9857, 80% width 0.3967 hartree
4f offset -0.4: 80% width unmixed 0.7471, mixed 0.2628 hartree
4f offset +0.4: 80% width unmixed 0.6927, mixed 0.2787 hartree
Sn12+ unmixed: mean 3.1403, SD 0.2171, 80% width 0.4829 hartree
Sn12+ mixed: mean 3.4044, SD 0.1406, 80% width 0.0729 hartree
Sn10+ unmixed: mean 3.0737, SD 0.2253, 80% width 0.4716 hartree
Sn10+ mixed: mean 3.4042, SD 0.1094, 80% width 0.0895 hartree
band model: half-width 1, coupling 1.5 (same unit)
band unmixed: top 1.1493, share 0.5707, variance 0.3333
band mixed: top 1.7159, share 0.8641, variance 0.3333
every check passed
```
